# Second oxidation of a patterned silicon wafer: oxide gain and silicon step

## The question

A flat silicon wafer carries a uniform thermal oxide of thickness $x_0=500$ nm. A window is etched through this oxide to bare silicon, and the etch removes no silicon. The wafer then returns to a steam furnace until the oxide in the window is $w=300$ nm thick. The oxide beside the window gains a thickness $d$ during the same run.

Both regions have the same temperature, ambient, crystal orientation, light doping and oxide quality. Thickness means the whole oxide thickness, and both regions are considered far from the window edge unless a part says otherwise.

Data:

- Deal-Grove length $A=226$ nm in both regions.
- Parabolic constant $B=4800$ nm²/min, a rough value for steam near 1000 °C.
- Silicon atom density $n_{\rm Si}=49.94$ nm⁻³.
- Density of SiO₂ units in the oxide $n_{\rm ox}=22.05$ nm⁻³, from a rough mass density of 2.2 g/cm³.

## Part (a): the growth law

**Question.** Oxidant enters the oxide from the gas, diffuses through it and reacts at the silicon. Derive the growth rate for an oxide of thickness $x$.

**Answer.** Let $C^*$ be the oxidant concentration that the oxide would hold in equilibrium with the gas. Let $C_t$ and $C_b$ be the actual concentrations at the top of the oxide and at the silicon. With transfer speed $h$, diffusivity $D$ and reaction speed $k$, the three fluxes towards the silicon are

$$F=h(C^*-C_t),\qquad F=\frac{D(C_t-C_b)}{x},\qquad F=kC_b .$$

They are equal if growth is quasi-steady, meaning that the oxidant stored in the film changes too slowly to matter. Part (h) examines this assumption. Solving each equation for its concentration difference gives

$$C^*-C_t=\frac Fh,\qquad C_t-C_b=\frac{Fx}{D},\qquad C_b=\frac Fk .$$

The left sides add up to $C^*$, so

$$F=\frac{C^*}{1/h+x/D+1/k}.$$

The three processes act like resistances in series, and only the diffusion term grows with thickness.

If unit volume of new oxide takes up $N$ oxidant molecules, then $dx/dt=F/N$. Multiplying numerator and denominator by $2D$ gives

$$\frac{dx}{dt}=\frac{2DC^*/N}{2D(1/k+1/h)+2x}=\frac{B}{A+2x},$$

with

$$A=2D\left(\frac1k+\frac1h\right),\qquad B=\frac{2DC^*}{N}.$$

For $x\ll A/2$ the rate is nearly $B/A$, set by the two surface processes. For $x\gg A/2$ it is nearly $B/(2x)$, set by diffusion. Here $A/2=113$ nm. The window starts in the first regime and leaves it during the run, while diffusion is the larger resistance in the neighbouring oxide throughout.

## Part (b): eliminating the time

**Question.** Find $d$ in terms of $x_0$, $w$ and $A$. Does the result require a constant oxidant pressure?

**Answer.** Multiply the growth law by $A+2x$:

$$(A+2x)\frac{dx}{dt}=B .$$

The left side is the time derivative of $x^2+Ax$, provided $A$ is constant. Integrating over the run therefore gives

$$\left[x^2+Ax\right]_{\rm start}^{\rm end}=\int B\,dt .$$

Both regions share the furnace, so the right side is the same for both. The window starts from zero thickness and fixes its value:

$$\int B\,dt=w^2+Aw .$$

For the neighbour, which goes from $x_0$ to $x_0+d$,

$$(x_0+d)^2+A(x_0+d)-x_0^2-Ax_0=w^2+Aw .$$

Expanding the square and cancelling $x_0^2$ and $Ax_0$ leaves

$$d^2+(2x_0+A)d=w^2+Aw. \qquad (1)$$

Add $(x_0+A/2)^2$ to both sides to complete the square:

$$\left(d+x_0+\frac A2\right)^2=\left(x_0+\frac A2\right)^2+w^2+Aw .$$

Since $d$ is positive, the positive square root applies:

$$d=-\left(x_0+\frac A2\right)+\sqrt{\left(x_0+\frac A2\right)^2+w^2+Aw}. \qquad (2)$$

Neither $B$ nor the time appears. The pressure may vary, provided it changes $C^*$, and hence $B$, while leaving $D$, $k$ and $h$ unchanged. A temperature change is different, because it generally changes $A$ as well, and the integration above then fails.

## Part (c): the added oxide

**Question.** Calculate $d$, the duration at constant pressure, and the growth rates at the start and end of the run. Use the rates to explain the size of $d$. Then repeat the duration for a pressure that multiplies $B$ by $0.5+t/(40\ \text{min})$.

**Answer.** The increase of $x^2+Ax$ in the window is

$$w^2+Aw=300^2+226\times300=157800\ \text{nm}^2 .$$

With $x_0+A/2=613$ nm, equation (2) gives

$$d=-613+\sqrt{613^2+157800}=-613+730.46=117.46\ \text{nm}.$$

The neighbour therefore gains about 117 nm and ends about 617 nm thick, or 0.617 µm. Numerical integration of the two rate equations together, from 0 and 500 nm until the window reaches 300 nm, also gives a gain of 117.46 nm.

At constant pressure the run lasts

$$t=\frac{157800}{4800}=32.9\ \text{min}.$$

The rates follow from $B/(A+2x)$:

- Window: $4800/226=21.24$ nm/min at the start and $4800/826=5.81$ nm/min at the end.
- Neighbour: $4800/1226=3.92$ nm/min at the start and 3.29 nm/min at the end.

The window begins more than five times faster because its oxidant has no oxide to cross. Its advantage shrinks as its own film thickens. The neighbour's rate changes little, so its initial rate times the duration already gives a fair estimate, $3.92\times32.9\approx129$ nm. This is an upper bound, since the rate falls during the run.

For the pressure ramp, with $t$ in minutes, the condition $\int B\,dt=157800$ nm² becomes

$$0.5t+\frac{t^2}{80}=\frac{157800}{4800}=32.875 .$$

Multiplying by 80 gives $t^2+40t-2630=0$, whose positive root is

$$t=-20+\sqrt{400+2630}=35.0\ \text{min}.$$

The run is longer, but numerical integration with this ramp again gives $d=117.46$ nm.

## Part (d): limits and sensitivity

**Question.** Keep $x_0$ and $w$ fixed. Find $d$ for very small and very large $A$, and show how it varies between these limits. What happens if the old oxide is very thick?

**Answer.** Since $w$ is held fixed, the run time is adjusted whenever $A$ changes.

For $A\to0$, diffusion controls both regions, and equation (2) becomes

$$d\to\sqrt{x_0^2+w^2}-x_0=\sqrt{500^2+300^2}-500=83.1\ \text{nm}.$$

For $A\to\infty$, divide equation (1) by $A$:

$$\frac{d^2+2x_0d}{A}+d=\frac{w^2}{A}+w .$$

The terms divided by $A$ vanish, so $d\to w=300$ nm. Surface processes then control both regions, and the old oxide no longer slows its own growth.

Between the limits, differentiate equation (1) with respect to $A$:

$$(2d+2x_0+A)\frac{dd}{dA}+d=w ,$$

and therefore

$$\frac{dd}{dA}=\frac{w-d}{A+2x_0+2d}. \qquad (3)$$

To find its sign, put $d=w$ into the left side of (1). The result exceeds the right side by $2x_0w$. The left side increases with $d$ for positive $d$, so the true root is smaller than $w$. The derivative is thus positive, and $d$ rises steadily from 83.1 nm towards 300 nm.

In the example,

$$\frac{dd}{dA}=\frac{300-117.46}{226+1000+234.92}=0.125 .$$

A 10% increase in $A$, which is 22.6 nm, raises $d$ by about 2.8 nm. This is only about 2.4% of $d$. The run time is proportional to $w^2+Aw$ and rises by only 4.3%, because $w^2$ does not depend on $A$. The slower growth of the neighbour offsets part of that rise.

For a very thick old oxide, write (1) as

$$d=\frac{w^2+Aw}{2x_0+A+d}.$$

When $x_0$ is much larger than $A$ and $w$, this tends to $(w^2+Aw)/(2x_0)$. The gain falls inversely with the old thickness, but it does not become zero at any finite thickness. A thick oxide slows oxidation beneath it and does not stop it.

## Part (e): the step in the silicon

**Question.** Find the height difference between the silicon surfaces in the two regions. Explain why silicon consumed by the first oxidation does not contribute.

**Answer.** Oxide of thickness $x$ contains $n_{\rm ox}x$ silicon atoms per unit area. They came from a silicon layer of thickness $fx$ holding the same number of atoms, $n_{\rm Si}fx=n_{\rm ox}x$. Hence

$$f=\frac{n_{\rm ox}}{n_{\rm Si}}=\frac{22.05}{49.94}\approx0.4416 .$$

The last digit comes from the unrounded densities.

Measure depth downwards from the original wafer surface. Beside the window, all the oxide ever grown is still present, and the silicon surface lies at depth $f(x_0+d)$. In the window, the first oxide was etched away, but its silicon is gone too, so the depth is $f(x_0+w)$. The difference is

$$s=f(x_0+w)-f(x_0+d)=f(w-d).$$

The first oxidation lowered both regions by $fx_0$, which cancels. Numerically,

$$s=0.4416\times(300-117.46)=80.6\ \text{nm}.$$

The second run consumes 132.5 nm of silicon in the window and 51.9 nm beneath the neighbour. The silicon in the window therefore ends lower by about 80 nm, or 0.08 µm. The last printed digit has no physical weight, because the oxide density is rough.

The limits in part (d) also bound this step. For the given $x_0$, $w$ and $f$, it lies between zero at very large $A$ and $0.4416\times(300-83.1)\approx96$ nm at very small $A$.

## Part (f): the top surface and another history

**Question.** Find the step in the top surface of the oxide. Then suppose instead that the first 500 nm was grown while a mask kept the window unoxidized. The mask is removed without loss of silicon, and the second run is unchanged. What is the silicon step now?

**Answer.** The top of each oxide lies one oxide thickness above its silicon surface. With height measured upwards from the original wafer surface,

$$z_{\rm neighbour}=-f(x_0+d)+x_0+d,\qquad z_{\rm window}=-f(x_0+w)+w .$$

Subtracting gives

$$z_{\rm neighbour}-z_{\rm window}=x_0+d-w+f(w-d).$$

The numbers are

$$500+117.46-300+80.6\approx398\ \text{nm}.$$

Before the second run this step was 500 nm. It shrinks because the top surface rises by $(1-f)$ times the oxide grown, and more grows in the window. A profile taken over the oxide thus measures about 398 nm. The 80 nm step is exposed only after all the oxide has been stripped.

In the masked history the window has lost silicon only in the second run, so its depth is $fw$. The neighbour's depth is still $f(x_0+d)$. The height of the neighbour's silicon relative to the window's is

$$fw-f(x_0+d)=-0.4416\times(617.46-300)\approx-140\ \text{nm}.$$

The sign is reversed: now the silicon beside the window is lower. The two final oxide thicknesses are the same in both histories, so they do not determine the silicon step by themselves. One must also know whether the silicon was level before the second run.

## Part (g): a real wafer

**Question.** Compare the model with steam oxidation of real silicon. Use these rough values: on (100) silicon $A$ is 1.7 times larger at the same $B$; a denser oxide has 2.27 g/cm³; a native oxide of 1.5 nm may cover the window. Also estimate the elastic effect of cooling by 980 K, with Young modulus $E=70$ GPa, Poisson ratio $\nu=0.17$ and an expansion difference of $3.0\times10^{-6}$ K⁻¹, silicon contracting more than the oxide.

**Answer.** The given $A$ and $B$ lie in the usual range for steam oxidation of (111) silicon near 1000 °C. Many devices, including most MOS transistors, are made on (100) wafers, where the surface reaction is slower. With $A=384$ nm and the window growth still held at 300 nm, the gain becomes 135.1 nm and the silicon step 72.8 nm. Orientation thus moves the step by about 8 nm, or 10% of the original result. The value near 80 nm belongs to the stated $A$ and should not be carried over to every wafer or furnace temperature. $A$ falls as the temperature rises. Standard fits for steam on (111) silicon give roughly 400 nm at 950 °C and 160 nm at 1050 °C, which put the step near 72 nm and 84 nm.

The step is proportional to $f$, and therefore to the oxide density at fixed thicknesses. A density of 2.27 g/cm³ raises it to

$$80.6\times\frac{2.27}{2.2}\approx83.2\ \text{nm}.$$

With the native oxide present, the window grows from 1.5 nm to 300 nm and needs slightly less time. The neighbour gains 117.22 nm. If the silicon is level beneath the native film when the run begins, the step is

$$0.4416\times(300-1.5-117.22)\approx80.05\ \text{nm}.$$

This correction is about half a nanometre. A native oxide that forms after the etch takes its silicon from the window alone, so the silicon is then not level at the start. In that case the step is $0.4416\times(300-117.22)\approx80.7$ nm, about 0.1 nm larger than without the native film. Either way the effect is below one nanometre.

For the cooling estimate, assume that the film is free of stress at the growth temperature and remains elastic while cooling. The mismatch strain is

$$\varepsilon=3.0\times10^{-6}\times980=0.00294 .$$

The thick silicon contracts more and compresses the oxide equally in both in-plane directions. For equal in-plane stresses of magnitude $\sigma$, Hooke's law gives $\varepsilon=(\sigma-\nu\sigma)/E$, so

$$\sigma=\frac{E\varepsilon}{1-\nu}=\frac{70\times0.00294}{0.83}\approx0.25\ \text{GPa}.$$

The top surface is free, so the film expands vertically through the Poisson effect of both stresses:

$$\varepsilon_z=\frac{2\nu\sigma}{E}=\frac{2\nu}{1-\nu}\,\varepsilon\approx0.0012 .$$

For the 617 nm oxide this elastic expansion is 0.74 nm. The oxide's ordinary thermal contraction, which acts in the opposite direction, is not included. The cooling stress appears after growth and cannot alter the growth calculation. Stress produced during growth is a separate matter and is not included. Heavy doping of one region would also break the assumption of a common $A$.

## Part (h): two assumptions behind the one-dimensional law

**Question.** First, estimate the error from ignoring oxidant stored in the film, using the diffusion-limited case and $C^*/N=6.80\times10^{-4}$. Second, estimate how far from the window edge the one-dimensional result begins to hold.

**Answer.** In the diffusion-limited case the concentration is $C^*$ at the top, $y=0$, and zero at the silicon, $y=x(t)$. New oxide is added at the silicon side, so existing oxide is at rest relative to the top surface. The full diffusion equation there is $\partial C/\partial t=D\,\partial^2C/\partial y^2$. With $x=2\lambda\sqrt{Dt}$, its solution for these boundary values is

$$C=C^*\left[1-\frac{\operatorname{erf}\left(y/2\sqrt{Dt}\right)}{\operatorname{erf}\lambda}\right].$$

The flux arriving at the silicon must equal $N\,dx/dt$:

$$\frac{C^*}{\operatorname{erf}\lambda}\sqrt{\frac{D}{\pi t}}\,e^{-\lambda^2}=N\lambda\sqrt{\frac Dt}.$$

Rearranging gives

$$\frac{C^*}{N}=\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda .$$

For small $\lambda$, use $e^{\lambda^2}\approx1+\lambda^2$ and $\operatorname{erf}\lambda\approx(2/\sqrt\pi)(\lambda-\lambda^3/3)$. Then

$$\frac{C^*}{N}\approx2\lambda^2\left(1+\frac{2\lambda^2}{3}\right),\qquad \lambda^2\approx\frac{C^*}{2N}\left(1-\frac{C^*}{3N}\right).$$

Since $x^2=4\lambda^2Dt$ and $B=2DC^*/N$,

$$x^2\approx Bt\left(1-\frac{C^*}{3N}\right).$$

For this diffusion-limited growth from zero thickness, storage lowers the parabolic constant by 0.023% relative to its quasi-steady value. The old oxide must also fill with oxidant at the start. With $D=B/(2C^*/N)\approx3.5\times10^6$ nm²/min, this takes a time of order $x_0^2/D\approx0.07$ min, short against the 33 min run. The film holds so little oxidant, compared with what its growth consumes, that the profile keeps up with the moving silicon surface.

For the edge, freeze the neighbour as a flat slab of its final thickness $x=617$ nm. Let $r$ be the distance from the window edge. A disturbance of the steady concentration that vanishes at the top has the form

$$u=e^{-qr}\sin(qy),$$

because its two second derivatives, $q^2u$ and $-q^2u$, add to zero. At the silicon, diffusion feeds the reaction: $-D\,\partial u/\partial y=ku$. If transfer from the gas is fast, $A=2D/k$, so $k/D=2/A$. Inserting $u$ and writing $z=qx$ gives

$$z\cot z=-\frac{2x}{A}.$$

The right side is about $-5.46$. The smallest positive root, which gives the slowest decay, lies between $\pi/2$ and $\pi$, at $z\approx2.7$. The decay length is $1/q=x/z\approx230$ nm.

At 1000 nm from the edge this mode has fallen to $e^{-1000/230}\approx0.013$ of its amplitude at $r=0$. The error in the growth rate also depends on that amplitude. If the side wall of the slab is held at the concentration $C^*$, a two-dimensional solution of the steady diffusion problem gives a rate about 2% above the one-dimensional value at 1000 nm. At that level of accuracy, the one-dimensional result is suited to places a micrometre or more from the edge. Closer in, oxidant also arrives sideways, and the silicon step is spread over a distance instead of being abrupt. The slab estimate gives the scale of this region but not its shape, which also depends on the changing geometry and on growth stress.

The main results are collected in the numerical output.

## Table of computed values

```
Deal-Grove A: 226 nm
old oxide x0: 500 nm; window growth w: 300 nm
rough B: 4800 nm^2/min
w^2 + A w: 157800 nm^2
x0^2 + A x0: 363000 nm^2
sum for neighbour: 520800 nm^2
x0 + A/2: 613 nm
square root in solution: 730.46 nm
added oxide, formula: 117.46 nm
added oxide, time integration: 117.46 nm
final neighbour oxide: 617.46 nm = 0.6175 micrometres
duration at constant pressure: 32.9 min
duration with pressure ramp: 35.0 min
added oxide with pressure ramp: 117.46 nm
growth rate, window start: 21.24 nm/min
growth rate, window end: 5.81 nm/min
growth rate, neighbour start: 3.92 nm/min
growth rate, neighbour end: 3.29 nm/min
added oxide, small-A limit: 83.1 nm
added oxide, large-A limit: 300 nm
sensitivity dd/dA: 0.125 nm per nm
silicon atom density: 49.94 per nm^3
rough oxide density: 2.2 g/cm^3
SiO2 unit density: 22.05 per nm^3
silicon consumed per oxide grown f: 0.4416 (no unit)
silicon consumed in window: 132.5 nm
silicon consumed under neighbour: 51.9 nm
silicon step: 80.6 nm = 0.0806 micrometres
oxide top-surface step: 398.1 nm
masked history, neighbour minus window: -140.2 nm
(100) rough A: 384 nm
(100) added oxide: 135.1 nm; step: 72.8 nm
step if oxide density is 2.27 g/cm^3: 83.2 nm
native oxide assumed: 1.5 nm
with native oxide, added: 117.22 nm; step: 80.05 nm
rough oxidant solubility: 0.03 per nm^3
solubility / oxidant per oxide volume: 6.80e-04 (no unit)
storage error in parabolic constant: 0.023 %
lateral decay length: 230 nm
lateral decay factor over 1000 nm: 0.0129 (no unit)
rough Young modulus: 70 GPa; Poisson ratio: 0.17
rough expansion gap: 3.0e-06 per K; cooling: 980 K
mismatch strain: 0.29 %
compressive film stress after cooling: 0.25 GPa
elastic thickness change, neighbour: 0.74 nm
```
